# Injection Velocity and the Three-Halves Current Law of a Ballistic Channel

In a model transistor whose electrons have mass $0.045\,m_e$, a sheet density of $0.5\times10^{12}\ \mathrm{cm^{-2}}$ at the top of the source-drain barrier carries 0.219 mA per micrometre of width. Doubling that density raises the current to 0.620 mA/µm, a factor of 2.83 instead of 2. The drain bias is 0.5 V in both cases, and the current no longer depends on it. The extra factor of $\sqrt2$ must therefore come from the velocity: on average, the added electrons move towards the drain faster than those already present.

Let $x$ point from source to drain and $y$ across the width $W$. The channel has one occupied subband, with energy $\hbar^2k^2/2m$ above its edge and degeneracy $g$, the product of spin and valley degeneracies; in the example $g=2$. Along $x$ the subband edge rises from the source to a maximum and then falls towards the drain. Energies are measured from this maximum. The electrons do not scatter, the contacts absorb whatever reaches them, and the barrier is smooth on the scale of the electron wavelength. The charge of the electron is $-e$, and $J$ denotes the magnitude of the current per width.

Since the channel is uniform across its width, $k_y$ is conserved. An electron at the barrier top with $k_x>0$ can be traced backwards in time, downhill all the way, to the source. Its state is therefore filled according to the source chemical potential $E_F$. An electron there with $k_x<0$ came from the drain, whose chemical potential is $E_F-eV_D$. At zero temperature the drain fills no state at the barrier top once

$$
eV_D\ge E_F .
$$

This is the meaning of high drain bias here. The occupied states at the top then form half a disc, $k_x>0$ and $k<k_F$, with $E_F=\hbar^2k_F^2/2m$.

Each state occupies an area $4\pi^2$ in $k$ space per unit area of channel. The half disc has area $\pi k_F^2/2$, so

$$
n=\frac{g}{4\pi^2}\,\frac{\pi k_F^2}{2}=\frac{g k_F^2}{8\pi},
\qquad
k_F=\sqrt{\frac{8\pi n}{g}},
\qquad
E_F=\frac{4\pi\hbar^2 n}{g m}.
$$

The number of electrons crossing the top per unit width and time is the sum of $v_x=\hbar k\cos\theta/m$ over the same states, where $\theta$ is the angle to the $x$ axis:

$$
\Phi=\frac{g}{4\pi^2}\int_0^{k_F}k\,dk\int_{-\pi/2}^{\pi/2}d\theta\;
\frac{\hbar k\cos\theta}{m}.
$$

The angular integral of $\cos\theta$ is 2 and the radial integral of $k^2$ is $k_F^3/3$. Hence

$$
\Phi=\frac{g}{4\pi^2}\,\frac{\hbar}{m}\,\frac{2k_F^3}{3}
=\frac{g\hbar k_F^3}{6\pi^2m}.
$$

The mean forward velocity is the flux divided by the density:

$$
v_{\rm inj}=\frac{\Phi}{n}
=\frac{g\hbar k_F^3}{6\pi^2m}\,\frac{8\pi}{gk_F^2}
=\frac{4}{3\pi}\,\frac{\hbar k_F}{m}
=\frac{4}{3\pi}\,v_F .
$$

The factor 0.424 is the product of two averages. The mean speed in a uniformly filled disc is $2v_F/3$, because large $k$ has more states, and the mean of $\cos\theta$ over the forward half circle is $2/\pi$. Inserting $k_F$ gives the current,

$$
J=e n v_{\rm inj}
=\frac{4e\hbar}{3\pi m}\sqrt{\frac{8\pi}{g}}\;n^{3/2}.
$$

One power of $n$ counts the carriers. The remaining half power is the growth of their velocity, because each added electron must enter at the rim of the half disc.

The velocity $v_F$ belongs to the states that the source fills at the barrier top. Deep in the source the subband edge is lower, and the Fermi velocity measured from that edge is larger. An equilibrium channel with the same density $n$ has a different Fermi velocity again. It fills a full disc, so $n=gk_{\rm eq}^2/4\pi$ and $k_{\rm eq}=k_F/\sqrt2$. Relative to that velocity,

$$
\frac{v_{\rm inj}}{\hbar k_{\rm eq}/m}=\frac{4\sqrt2}{3\pi}=0.600 .
$$

High drain bias thus does more than remove the backward-moving electrons. If the gate holds $n$ fixed, the missing half of the disc must be replaced by forward states of larger $k$.

For the example, $n=10^{12}\ \mathrm{cm^{-2}}=0.01\ \mathrm{nm^{-2}}$, and

$$
k_F=\sqrt{4\pi\times0.01}\ \mathrm{nm^{-1}}=0.3545\ \mathrm{nm^{-1}},
\qquad E_F=106\ \mathrm{meV}.
$$

A drain bias of 0.5 V is well above the 0.106 V needed to empty the backward states. The velocities are

$$
v_F=9.12\times10^7\ \mathrm{cm/s},\qquad
v_{\rm inj}=0.4244\,v_F=3.87\times10^7\ \mathrm{cm/s}.
$$

Multiplying by $en$ gives $J=6.20$ A/cm, which is 0.620 mA/µm.

The same current follows from counting transverse modes. With periodic boundary conditions across the width, $k_y=2\pi j/W$ with integer $j$, and each value is a one-dimensional channel. In one dimension the density of states $dk_x/2\pi$ times the velocity $dE/(\hbar\,dk_x)$ is $dE/h$, whatever the velocity. A mode whose edge at the barrier top is $\hbar^2k_y^2/2m$ therefore carries $ge/h$ times the energy range filled above that edge:

$$
J=\frac{ge}{hW}\sum_{|k_y|<k_F}\left(E_F-\frac{\hbar^2k_y^2}{2m}\right).
$$

For a wide channel the sum becomes $W/2\pi$ times an integral over $k_y$, and

$$
J=\frac{ge}{2\pi h}\,\frac{4}{3}k_FE_F
=\frac{ge}{4\pi^2\hbar}\,\frac43\,k_F\,\frac{\hbar^2k_F^2}{2m}
=\frac{ge\hbar k_F^3}{6\pi^2m}=e\Phi .
$$

A strip 5 µm wide has 565 open modes, and their discrete sum gives 0.620 mA/µm. In this picture the number of modes grows as $n^{1/2}$ and the mean energy range filled in each grows as $n$.

Below saturation the drain fills a smaller half disc on the side $k_x<0$. Let $E_S$ and $E_D$ be the source and drain chemical potentials above the barrier top, with $E_S-E_D=eV_D$. Holding $n$ fixed fixes the total filled area, so $E_S+E_D=E_F$, where $E_F$ continues to mean the saturated value $4\pi\hbar^2n/gm$. With $u=eV_D/E_F\le1$,

$$
E_S=\frac{1+u}{2}E_F,\qquad E_D=\frac{1-u}{2}E_F .
$$

Each half disc carries a flux proportional to the 3/2 power of its energy, and the two fluxes oppose each other:

$$
\frac{J}{J_{\rm sat}}=\left(\frac{1+u}{2}\right)^{3/2}-\left(\frac{1-u}{2}\right)^{3/2}.
$$

At half the saturation bias this is $0.75^{3/2}-0.25^{3/2}=0.5245$, and a direct sum over occupied states in $k$ space gives the same value. For small $u$, the expansion $(1\pm u)^{3/2}\simeq1\pm3u/2$ gives $J\simeq 3u\,J_{\rm sat}/(2\sqrt2)$. Since $J_{\rm sat}\propto n^{3/2}$ and $u\propto V_D/n$, the current at a fixed small bias grows as $n^{1/2}$. The three-halves law thus belongs to the saturated regime. The slope $d(J/J_{\rm sat})/du$ is still $3/4$ when $u$ reaches 1, so at zero temperature and fixed density the current meets its plateau with a kink.

The factor $4/(3\pi)$ also survives unequal masses $m_x$ and $m_y$, provided that the velocity is the one along the current. Put $k_x=\sqrt{m_x}\,q_x$ and $k_y=\sqrt{m_y}\,q_y$. The energy becomes $\hbar^2q^2/2$, the half ellipse becomes a half disc of radius $q_F=\sqrt{2E_F}/\hbar$, and areas acquire the factor $\sqrt{m_xm_y}$. The mean of $q_x$ over the half disc is $4q_F/3\pi$, as before, and $v_x=\hbar q_x/\sqrt{m_x}$. Therefore

$$
v_{\rm inj}=\frac{4}{3\pi}\sqrt{\frac{2E_F}{m_x}},
\qquad
n=\frac{g\sqrt{m_xm_y}}{4\pi\hbar^2}E_F .
$$

Because $E_F$ remains proportional to $n$, the exponent 3/2 is unchanged. At fixed density $v_{\rm inj}$ varies as $m_x^{-3/4}m_y^{-1/4}$.

The half disc was obtained by tracing trajectories, which ignores tunnelling below the barrier top and reflection above it. Scattering states of the Schrödinger equation test this step, because they give density and flux at the top without assuming which states there are filled. The barrier used for this has the subband edge

$$
U(x)=\begin{cases}
-(0.1\ \mathrm{eV})\tanh^2(x/w), & x<0,\\[2pt]
-(0.6\ \mathrm{eV})\tanh^2\!\big(x/(\sqrt6\,w)\big), & x>0,
\end{cases}
$$

whose curvature is the same on both sides of the top. All states incident from the source with energy below $E_F$ are filled. For $w=10$, 20, 40 and 80 nm, the computed flux divided by the computed density is 0.4288, 0.4247, 0.4242 and 0.4243 times the velocity $v_F$ belonging to that density. The widest barrier agrees with $4/(3\pi)=0.4244$ to within 0.05 %. The approach is not monotonic, and the cause of the small undershoot has not been isolated. For $w=80$ nm, comparing $E_F$ with half its value gives an exponent of 1.499 for current against density.

For $w=10$ nm the velocity factor is 1 % above the limit, although the individual wave effects are much larger. Tunnelling supplies 10 % of the current, while reflection of electrons with enough energy to pass removes an amount equal to 8 % of it. In the current the two nearly cancel. The velocity factor also involves the density at the top, so this cancellation alone does not fix its value. This small correction is a result for this smooth profile and should not be carried over to an abrupt barrier.

Temperature changes the law more deeply. When $E_F$ is well above $k_BT$, the half disc has a slightly blurred rim. In the opposite, dilute limit the forward electrons have a Maxwell distribution, and

$$
v_{\rm inj}\to
\frac{\int_0^\infty v\,e^{-mv^2/2k_BT}dv}{\int_0^\infty e^{-mv^2/2k_BT}dv}
=\frac{k_BT/m}{\sqrt{\pi k_BT/2m}}
=\sqrt{\frac{2k_BT}{\pi m}} .
$$

This velocity does not depend on $n$, so the current is then linear in density: the exponent 3/2 is a signature of degeneracy. In the example at 300 K, with the density held at $10^{12}\ \mathrm{cm^{-2}}$ and the drain still filling no states at the top, the injection velocity is $4.15\times10^7$ cm/s, 7 % above its zero-temperature value. The exponent changes more visibly: near this density the current grows as about $n^{1.38}$, and doubling the density from $0.5\times10^{12}\ \mathrm{cm^{-2}}$ multiplies the current by 2.48 instead of 2.83.

A nonparabolic band lowers the injection velocity, whereas temperature raised it, but both reduce the exponent. Take $E(1+\alpha E)=\hbar^2k^2/2m$. Differentiation gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m$, and $(1+2\alpha E)^2=1+4\alpha E(1+\alpha E)=1+2\alpha\hbar^2k^2/m$. The speed is therefore

$$
v(k)=\frac{\hbar k}{m\sqrt{1+2\alpha\hbar^2k^2/m}} .
$$

The density still fixes $k_F$, since counting states does not involve the energy, but the rim electrons gain less speed as $k_F$ grows. The current then rises more slowly than $n^{3/2}$. With $\alpha=1.2\ \mathrm{eV^{-1}}$ the injection velocity falls by 12 %, to $3.40\times10^7$ cm/s.

The single-subband assumption limits the density. A well 10 nm wide with walls of 0.5 eV, treated with the same mass throughout, has its second subband 151 meV above the first if the band is parabolic; the nonparabolicity above, included as an energy-dependent mass in the well, would narrow this to roughly 120 meV while leaving the density limit below nearly unchanged. At zero temperature it stays empty at the barrier top while $E_F$ is below this spacing, which means $n$ below $(151/106)\times10^{12}\simeq1.4\times10^{12}\ \mathrm{cm^{-2}}$. At 300 K and the example's density, with the chemical potential kept at its one-subband value, the second subband would hold 4 % as many electrons as the first.

The source must also be able to fill the half disc. If it has the same subband and is in equilibrium, it fills a full disc measured from its own, lower edge, so it holds at least $gk_F^2/4\pi=2n$. With the edge 0.1 eV below the barrier top, it holds $3.9\times10^{12}\ \mathrm{cm^{-2}}$ in this subband. In the 10 nm well considered above, the source's second subband would be partly filled as well, because the source chemical potential lies 0.206 eV above the source edge. At zero temperature those electrons lack the energy to pass the barrier top in their own subband, so, apart from negligible tunnelling, they do not add to the current. A source with fewer than $2n$ electrons could not sustain the assumed filling.

These parameters are rough typical values for an InGaAs quantum-well transistor with a channel of about 30 nm. Injection velocities inferred for such devices at room temperature are roughly $3\times10^7$ cm/s, the same size as the model's $3.9\times10^7$ cm/s. Real devices also have collisions, which the model leaves out. A rough mobility $\mu=10^4\ \mathrm{cm^2/Vs}$ gives a scattering time $\tau=\mu m/e$ and a mean free path $v_F\tau=233$ nm. Electrons crossing a length $L$ at angle $\theta$ travel $L/\cos\theta$. Weighted by their flux, which is proportional to $\cos\theta$, the mean path is $\pi L/2$, so if all electrons are given this same free path, the expected number of collisions is $(\pi/2)(30/233)=0.20$. If half of these send the electron back over the barrier, the returning fraction is $r\simeq0.1$. At fixed $n$, and with returning electrons as fast on average as forward ones, the forward density is $n/(1+r)$. Its velocity scales as the square root of that density, so

$$
\frac{J}{J_{\rm ballistic}}\simeq\frac{1-r}{(1+r)^{3/2}}\simeq0.78 .
$$

If instead all electrons have the same scattering time $\tau$ and are not accelerated in the channel, the slower ones collide more often on their way across. The expected number is then $L/(v_{\rm inj}\tau)=0.30$, and the same steps give a current ratio of 0.69. Acceleration beyond the barrier top shortens the transit and lowers the number again, to about 0.09 at the same $\tau$ if the subband edge falls uniformly by 0.6 eV over the 30 nm. With the nonparabolic band above, the number would be 0.12, because the electrons gain less speed. If half of the 0.09 collisions still sent the electron back, the current would fall by 10 %. If the collisions are elastic and isotropic, many scattered electrons cannot climb back over the top, and the loss is about 4 %. These are estimates and not bounds. Collisions that also take energy from the electron reduce $r$ further, while a low-field mobility does not describe energetic electrons near the drain.

The drain bias cannot be raised freely either. The drain edge lies 0.6 eV below the barrier top, so the fastest electrons arrive with a kinetic energy of $0.106+0.6=0.706$ eV. This is just below the gap of about 0.74 eV. Creating an electron-hole pair takes at least the gap energy, so at zero temperature the example is free of impact ionization. The actual threshold lies higher, because momentum must be conserved too. For parabolic bands with hole mass $m_h$ it is the gap times $(2m+m_h)/(m+m_h)$, about 0.81 eV for $m_h=0.45\,m_e$. This value is only a guide, since $\alpha E$ is already about 0.85 at 0.7 eV and the band is far from parabolic there. A sufficiently larger drain bias would still reach the threshold. Even at 0.5 V, electrons near the drain have enough energy for collisions to move them into higher subbands, over the 0.5 eV walls of the well, or into the satellite valleys that lie roughly 0.5 eV above the band edge in InGaAs; the model leaves these processes out. The separate estimates, +7 % from temperature, −12 % from nonparabolicity and roughly −20 to −30 % from collisions in a channel without acceleration, are not a combined prediction, since each was made with the other effects absent. The numerical output below lists the values behind the first two, and for collisions the mean free path and the expected number 0.20.

## Numbers as computed

```
INPUTS (rough typical values, InGaAs regime)
effective mass: 0.045 m_e; degeneracy g: 2
density at barrier top: 1.00e+12 cm^-2
drain bias: 0.5 V; channel length: 30.0 nm
well width: 10.0 nm; wall height: 0.5 eV
nonparabolicity: 1.2 1/eV; band gap: 0.74 eV
mobility: 10000 cm^2/(V s)
source band edge below barrier top: 0.1 eV
MAIN RESULT
4/(3 pi): 0.42441
k_F: 0.3545 1/nm
E_F above barrier top = saturation bias: 106.4 meV
v_F: 9.120e+07 cm/s
v_inj: 3.871e+07 cm/s = 3.871e+05 m/s
current per width: 0.6201 mA/um
current per width at half the density: 0.2192 mA/um
CHECKS
v_inj/v_F from k grid: 0.42441
v_inj/equilibrium v_F from k grid: 0.6002
J/J_sat at half saturation bias, k grid: 0.5245
J/J_sat at half saturation bias, formula: 0.5245
v_inj/v_F,x with m_y = 4 m_x, k grid: 0.42441
open modes in a 5 um strip: 565
current from mode sum: 0.6201 mA/um
v_inj/v_F, scattering states, barrier scale 10 nm: 0.4288
v_inj/v_F, scattering states, barrier scale 20 nm: 0.4247
v_inj/v_F, scattering states, barrier scale 40 nm: 0.4242
v_inj/v_F, scattering states, barrier scale 80 nm: 0.4243
exponent of J against n, scattering, 80 nm: 1.4994
relative shift on halving the step, 10 nm: -9.0e-06
NEGLECTED EFFECTS
tunnelling share of current, 10 nm: 10 %
reflected over barrier / current, 10 nm: 8 %
v_inj at 300 K, same density: 4.147e+07 cm/s
change of v_inj at 300 K: +7.1 %
v_inj with nonparabolic band: 3.400e+07 cm/s
change from nonparabolicity: -12.2 %
second subband above first: 151 meV
its shift on halving the mesh: -0.00 meV
second/first subband density at 300 K: 3.9 %
mean free path at v_F from mobility: 233 nm
expected collisions in the channel: 0.20
largest kinetic energy at drain: 0.706 eV
source sheet density in the model: 3.88e+12 cm^-2
least source density needed: 2.00e+12 cm^-2
```
